\section*{Question: why do standing waves of a helical surface state fade faster, and does warping spoil it?}

I am modelling tunnelling maps of the Bi$_2$Te$_3$ surface at energies where the constant-energy contour is a six-pointed star. For a nonmagnetic scatterer I am told that the Fourier-transformed density of states carries a factor $\cos^2(\theta/2)$, and that the ripples therefore decay as $x^{-3/2}$ from a step and $R^{-2}$ from a point defect, instead of $x^{-1/2}$ and $R^{-1}$. How does a factor that vanishes at a single angle change a power law? And does the argument survive strong warping?

\section*{Answer}

The faster laws belong to interference between time-reversed states $\mathbf k$ and $-\mathbf k$. They survive warping along the tips of the star. Along its concave sides another pair of states restores the slower laws.

\subsection*{Model and conventions}

Let $x$ point along a tip and take
\begin{equation}
H(\mathbf k)=A(k_x\sigma_y-k_y\sigma_x)+\lambda(3k_x^2k_y-k_y^3)\sigma_z=\varepsilon(\mathbf k)\,\mathbf n(\mathbf k)\cdot\boldsymbol\sigma ,
\end{equation}
with $\varepsilon>0$, $|\mathbf n|=1$ and $E>0$ measured from the Dirac point. The upper band has the projector $P=(1+\mathbf n\cdot\boldsymbol\sigma)/2$. With $G=(E+i0-H)^{-1}$ and $\rho=-\frac1\pi\,\mathrm{Im}\,\mathrm{Tr}\,G(\mathbf r,\mathbf r)$, a point defect with scalar $T$-matrix $t$ at the origin gives
\begin{equation}
\delta\rho(\mathbf R)=-\frac1\pi\,\mathrm{Im}\left[t\int\!\frac{d^2q}{(2\pi)^2}\,e^{i\mathbf q\cdot\mathbf R}\Lambda(\mathbf q)\right],\qquad
\Lambda(\mathbf q)=\int\!\frac{d^2k}{(2\pi)^2}\,\mathrm{Tr}[G(\mathbf k)G(\mathbf k+\mathbf q)] .
\end{equation}
I model the step as a line potential $u\,\delta(x)$, to first order in $u$. It replaces $t\int d^2q/(2\pi)^2$ by $u\int dq_x/2\pi$ at $q_y=0$.

Near the tip $\mathbf k_0=(k_0,0)$, with $k_0=E/A$, let $s=|\nabla_{\mathbf k}\varepsilon|$, let $\kappa$ be the contour's radius of curvature, and let $\mathbf n'$ be the derivative of $\mathbf n$ along the contour. Expanding $H$ gives
\begin{equation}
s=A,\qquad \kappa=\frac{k_0}{g},\qquad |\mathbf n'|^2=\frac{g}{k_0^2},\qquad g=1+\frac{9\lambda^2k_0^4}{A^2}.
\end{equation}

Is this the sole contour point with outward normal $+x$? Another one would need $k_y\neq0$ and
\begin{equation}
(3k_x^2-k_y^2)(k_y^2-k_x^2)=\frac{A^2}{3\lambda^2}.
\end{equation}
The left side is at most $k_x^4$, and it is positive only for $k_y^2>k_x^2$. Hence $k_x^2\ge A/(\sqrt3\lambda)$, and since $\varepsilon\ge Ak$, $E^2>(2/\sqrt3)E_*^2$ with $E_*=A\sqrt{A/\lambda}$. I stay below that energy.

\subsection*{Route 1: the singularity in momentum space}

Near $\mathbf q=2\mathbf k_0$ both propagators are resonant when $\mathbf k$ is near $-\mathbf k_0$. The trace of the two projectors is
\begin{equation}
W=\frac{1+\mathbf n(\mathbf k)\cdot\mathbf n(\mathbf k+\mathbf q)}2=\cos^2\frac\theta2=\frac14\left|\mathbf n(\mathbf k+\mathbf q)-\mathbf n(-\mathbf k)\right|^2 ,
\end{equation}
where $\theta$ is the angle between the two spins. The last form uses $\mathbf n(-\mathbf k)=-\mathbf n(\mathbf k)$, and it shows that $W$ vanishes quadratically at exact backscattering.

Write $\mathbf k=(-k_0-v,\;p-q_y/2)$. To lowest order the two energies measured from $E$ are
\begin{equation}
s\left[v+\frac{(p-q_y/2)^2}{2\kappa}\right],\qquad
s\left[q_x-2k_0-v+\frac{(p+q_y/2)^2}{2\kappa}\right].
\end{equation}
The integral over $v$ closes around one pole:
\begin{equation}
\Lambda=\frac{i}{2\pi s^2}\int dp\,\frac{W}{\Delta+p^2/\kappa-i0},\qquad \Delta=q_x-2k_0+\frac{q_y^2}{4\kappa}.
\end{equation}
At the pole the transverse part of $2\mathbf k+\mathbf q$ is $2p$, so to leading order $W=|\mathbf n'|^2p^2$. For $W=1$, as in a spinless band with the same contour, the integral is $\pi\sqrt{\kappa/\Delta}$, which diverges at $\Delta=0$. With $W\propto p^2$ its singular part is
\begin{equation}
-\pi|\mathbf n'|^2\kappa^{3/2}\sqrt\Delta ,
\end{equation}
which stays finite. (For $\Delta<0$ both are continued through $\Delta-i0$.) This is the weakened $2k$ singularity.

To return to real space, do the $q_x$ integral first. At distance $R$ along $x$ its pole gives
\begin{equation}
i\,e^{2ik_0R}\exp\left[-iR\left(\frac{p^2}{\kappa}+\frac{q_y^2}{4\kappa}\right)\right].
\end{equation}
What remains is Gaussian:
\begin{equation}
\int dp\,p^2e^{-iRp^2/\kappa}=\frac{\sqrt\pi}2\left(\frac{\kappa}{iR}\right)^{3/2},\qquad
\int\frac{dq_y}{2\pi}\,e^{-iRq_y^2/4\kappa}=\left(\frac{\kappa}{i\pi R}\right)^{1/2}.
\end{equation}
The step needs the first integral, the point defect needs both. Therefore
\begin{equation}
\delta\rho_{\rm step}(x)=-\frac{u\,|\mathbf n'|^2\kappa^{3/2}}{4\pi^{3/2}s^2}\,\frac{\sin(2k_0x+\pi/4)}{x^{3/2}},
\end{equation}
\begin{equation}
\delta\rho_{\rm point}(R)=-\frac{|\mathbf n'|^2\kappa^2}{4\pi^2s^2}\,\frac{\mathrm{Im}[t\,e^{2ik_0R}]}{R^2}.
\end{equation}
Without the factor $p^2$ the first Gaussian gives $R^{-1/2}$, and the laws become $x^{-1/2}$ and $R^{-1}$.

\subsection*{Route 2: a determinant in real space}

This route uses neither $\Lambda(\mathbf q)$ nor the overlap $W$. Since $H$ is odd in $\mathbf k$, time reversal reads $H(-\mathbf k)=\sigma_yH(\mathbf k)^T\sigma_y$, so
\begin{equation}
G(-\mathbf R)=\sigma_yG(\mathbf R)^T\sigma_y .
\end{equation}
Any $2\times2$ matrix $M$ obeys $M\sigma_yM^T\sigma_y=\det M$ times the unit matrix. Hence
\begin{equation}
\delta\rho_{\rm point}=-\frac1\pi\,\mathrm{Im}\,\mathrm{Tr}[G(\mathbf R)\,t\,G(-\mathbf R)]=-\frac2\pi\,\mathrm{Im}[t\det G(\mathbf R)].
\end{equation}

For large $R$ along $x$, the $k_x$ integral picks the pole on the contour, and stationary phase in $k_y$ gives
\begin{equation}
G(\mathbf R)=-\frac{i\,e^{ik_0R}}{2\pi s}\sqrt{\frac{2\pi\kappa}{iR}}\left[P+\frac1R\left(c_1P+c_2P'+\frac{\kappa}{2i}P''\right)+\dots\right],
\end{equation}
with primes along the contour and constants $c_1,c_2$. The leading matrix $P$ has rank one, so its determinant is zero and the $R^{-1}$ term of $\det G$ is absent.

At the next order $\det(P+X)=\mathrm{Tr}[(1-P)X]$ to first order in $X$. The terms with $P$ and $P'$ drop out, and
\begin{equation}
\mathrm{Tr}[(1-P)P'']=-\frac{\mathbf n\cdot\mathbf n''}2=\frac{|\mathbf n'|^2}2 .
\end{equation}
The result is
\begin{equation}
\det G(\mathbf R)=\frac{\kappa^2|\mathbf n'|^2}{8\pi s^2R^2}\,e^{2ik_0R},
\end{equation}
which reproduces the point-defect formula of Route 1.

For the step, add up point scatterers of strength $u\,dy'$ along the line. The phase for a source displaced by $y'$ is twice the stationary value of $x(k_0-p^2/2\kappa)+py'$, that is $2k_0x+\kappa y'^2/x$. Then
\begin{equation}
\int dy'\,e^{i\kappa y'^2/x}=e^{i\pi/4}\sqrt{\frac{\pi x}{\kappa}}
\end{equation}
turns $x^{-2}$ into $x^{-3/2}$, with the same prefactor and phase as before.

\subsection*{What strong warping does}

\textbf{Along a tip.} Inserting $s$, $\kappa$ and $\mathbf n'$ gives
\begin{equation}
\delta\rho_{\rm step}=-\frac{u\sin(2k_0x+\pi/4)}{4\pi^{3/2}A^2\sqrt{gk_0}\;x^{3/2}},\qquad
\delta\rho_{\rm point}=-\frac{\mathrm{Im}[t\,e^{2ik_0R}]}{4\pi^2A^2g\,R^2}.
\end{equation}
The exponents are those of the round cone. At fixed $E$, $A$, $u$ and $t$, warping divides the amplitudes by $\sqrt g$ and $g$.

\textbf{Along a concave side.} Now let the step normal, or $\mathbf R$, point along $y$. Two contour points $(\pm a,b)$ share the outward normal $+y$ if
\begin{equation}
a^2=\frac{b^2}3-\frac{A^2}{18\lambda^2b^2}>0,\qquad E^2=\frac43A^2b^2-\frac{A^4}{36\lambda^2b^2}.
\end{equation}
Since $E$ grows with $b$, this happens for $E>E_c=\sqrt7\,E_*/6^{3/4}$. The step conserves $k_x$ and scatters $(a,-b)$ into $(a,b)$. These are not time-reversed partners, and
\begin{equation}
W=\frac{A^2a^2}{E^2}\neq0 .
\end{equation}
With constant $W$, Route 1 gives $y^{-1/2}$ at wavevector $2b$. In Route 2, $G$ contains two different projectors, their sum has a nonzero determinant, and the point defect gives $R^{-1}$.

\textbf{Numbers.} I assume $A=$ 2.5 eV Å and $\lambda=$ 250 eV Å$^3$, and take $E=$ 0.22 eV. Then $E_c=$ 0.173 eV, and the bound for a single tip point is 0.269 eV, so $E$ lies between them.
\begin{itemize}
\item Tip direction: $k_0=$ 0.0880 Å$^{-1}$ and $g=$ 6.40. The ripple period $\pi/k_0$ is 35.7 Å, or 8.14 lattice constants with the compiled $a_{\rm lat}=$ 4.386 Å (Xin Luo 2012).
\item Side direction: $2b=$ 0.157 Å$^{-1}$ with overlap $W=$ 0.148.
\end{itemize}
On a triangular surface net with that lattice constant the whole contour lies inside the first Brillouin zone, because $k\le k_0<2\pi/(\sqrt3a_{\rm lat})$.

\subsection*{What each route assumes}

\textbf{Both routes} take a two-component band with $H(-\mathbf k)=-H(\mathbf k)$, a nonmagnetic scatterer, elastic scattering without broadening, and distances large enough for the leading asymptotic term. The point defect has a $T$-matrix proportional to the unit matrix, of any strength. The step is a straight line potential to first order in $u$. The stated tip laws need one contour point with outward normal along the chosen direction, finite $\kappa>0$, and $\mathbf n'\neq0$.

\textbf{Route 1} also assumes that the singular part of $\Lambda$ comes from the neighbourhood of the pair $\pm\mathbf k_0$, where the energies are expanded to second order along the contour and $W$ to its first nonvanishing order.

\textbf{Route 2} needs time reversal as a matrix identity for $G$, and stationary phase carried one order beyond the leading term. Its determinant formula relies on there being exactly two spin components.